# Three-body recombination in afterglows: the capture radius and the Te^(-9/2) law: test program

```python
"""Three-body electron-ion recombination from the classical capture radius.

Result under test: K = C Z^3 Te^(-9/2) (atomic units), rate per ion = K n^2,
for classical, weakly coupled electrons; capture radius r_c = Z/(1.5 Te).
Symbols: Te electron temperature (energy), n electron density, Z ion charge,
E energy of one electron in the ion field (negative = bound), q velocity
change in an electron-electron encounter, S equilibrium rate density of jumps
between two energies, p chance that a bound electron is never re-ionized.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

pi = np.pi
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
TIME_S = sc.physical_constants["atomic unit of time"][0]
BOHR_A = BOHR_M * 1e10
BOHR_CM = BOHR_M * 1e2
K_UNIT = BOHR_CM**6 / TIME_S          # atomic unit of K in cm^6/s
BIND = 1.5                            # capture binding in units of Te

# ---------- derived jump rate density, energies in Te, Z = 1 ----------
X = np.linspace(0.0, 5.0, 121)
WX = np.full(X.size, X[1] - X[0])
WX[0] *= 0.5
WX[-1] *= 0.5


def jump_density(upper, lower):
    gap = upper - lower
    mean_binding = -(upper + lower) / 2
    total = np.zeros_like(gap)
    for x, w in zip(X, WX):
        a = gap / 2 * np.cosh(2 * x)
        total += (w * np.cosh(3 * x) * np.exp(mean_binding - a)
                  / (a + mean_binding)**3)
    return 32 * pi / 3 * (2 * gap)**-1.5 * 2 * total


def jump_constant(lo, hi, bind):
    """Rate constant from start energies lo..hi to below -bind."""
    u, w = np.polynomial.legendre.leggauss(60)
    u, w = (u + 1) / 2, w / 2
    if np.isinf(hi):
        start, ws = lo + u / (1 - u), w / (1 - u)**2
    else:
        start, ws = lo + (hi - lo) * u, w * (hi - lo)
    final, wf = -bind - bind * u / (1 - u), w * bind / (1 - u)**2
    up, low = np.meshgrid(start, final, indexing="ij")
    return ws @ jump_density(up, low) @ wf


# ---------- same rate from its definition: sampled Rutherford events -------
def sampled_rate(te, z, lo, hi, bind, seed, count=1000000):
    rng = np.random.default_rng(seed)
    eps = bind * te
    r_max = z / eps
    r = r_max * np.sqrt(1 - rng.random(count))
    weight = 2 * pi * r * r_max**2
    span = 1 - np.exp(-(hi - lo))
    energy = te * (lo - np.log(1 - rng.random(count) * span))
    speed = np.sqrt(2 * (energy + z / r))
    weight *= (np.exp(-lo) * span * te * 4 * pi * speed
               / (2 * pi * te)**1.5)
    v1 = np.zeros((3, count))
    v1[2] = speed
    v2 = rng.normal(size=(3, count)) * np.sqrt(te)
    rel = v1 - v2
    g = np.sqrt((rel**2).sum(axis=0))
    q_min = (energy + eps) / speed    # weaker kicks cannot remove enough
    possible = g > q_min
    q_low = np.where(possible, q_min, g)
    sigma = 4 * pi / g**2 * (1 / q_low**2 - 1 / g**2)
    inv_q2 = 1 / g**2 + rng.random(count) * (1 / q_low**2 - 1 / g**2)
    s2 = np.clip(1 / (inv_q2 * g**2), 0, 1)
    cos_t = 1 - 2 * s2
    sin_t = 2 * np.sqrt(s2 * (1 - s2))
    unit = rel / g
    e1 = np.array([np.zeros(count), unit[2], -unit[1]])
    e1 /= np.sqrt((e1**2).sum(axis=0))
    e2 = np.cross(unit, e1, axis=0)
    phi = 2 * pi * rng.random(count)
    rel_new = g * (cos_t * unit
                   + sin_t * (np.cos(phi) * e1 + np.sin(phi) * e2))
    v_new = (v1 + v2 + rel_new) / 2
    final = (v_new**2).sum(axis=0) / 2 - z / r
    value = weight * g * sigma * (possible & (final < -eps))
    return value.mean(), value.std() / np.sqrt(count)


c_single = jump_constant(0.0, np.inf, BIND)
t_cold, t_warm = 0.05 / HARTREE_EV, 0.4 / HARTREE_EV
cases = [(t_cold, 1, 0.0, np.inf, BIND, 11),
         (t_warm, 1, 0.0, np.inf, BIND, 12),
         (t_warm, 2, 0.0, np.inf, BIND, 13),
         (t_warm, 1, -1.0, -0.5, 2.0, 14)]
sampled = []
for te, z, lo, hi, bind, seed in cases:
    value, error = sampled_rate(te, z, lo, hi, bind, seed)
    formula = jump_constant(lo, hi, bind) * z**3 * te**-4.5
    assert error < 0.03 * value
    assert abs(value - formula) < 5 * error + 0.002 * formula
    sampled.append((value, error))
slope = np.log(sampled[1][0] / sampled[0][0]) / np.log(t_warm / t_cold)
z_power = np.log(sampled[2][0] / sampled[1][0]) / np.log(2)
assert abs(slope + 4.5) < 0.05
assert abs(z_power - 3) < 0.1
c_sampled = sampled[0][0] * t_cold**4.5
c_sampled_error = sampled[0][1] * t_cold**4.5


# ---------- full three-body motion: similarity and its failure ----------
def scaled_end(te, density):
    """Final electron positions in units of 1/Te after time 2 Te^(-3/2)."""
    kappa = np.sqrt(4 * pi * density / te)

    def pull(d):
        s = np.sqrt(d @ d)
        return d / s**3 * (1 + kappa * s) * np.exp(-kappa * s)

    def motion(t, y):
        r1, r2 = y[:3], y[3:6]
        push = pull(r1 - r2)
        return np.concatenate([y[6:], -pull(r1) + push, -pull(r2) - push])

    place = np.array([1.0, 0.3, 0.0, -2.0, 1.5, 0.5]) / te
    veloc = np.array([0.0, 1.6, 0.2, 1.2, -0.4, 0.0]) * np.sqrt(te)
    run = solve_ivp(motion, (0, 2 * te**-1.5),
                    np.concatenate([place, veloc]),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert run.success
    return run.y[:6, -1] * te


n_cm = 1e12
n_au = n_cm * BOHR_CM**3
te_ev = 0.1
te = te_ev / HARTREE_EV
n_strong = te**3 / (4 * pi)           # Debye length equals 1/Te


def mismatch(density):
    return np.abs(scaled_end(te, density)
                  - scaled_end(4 * te, density)).max()


miss_bare, miss_weak, miss_strong = map(mismatch, (0.0, n_au, n_strong))
assert miss_bare < 1e-5
assert miss_weak < 0.01
assert miss_strong > 0.03


# ---------- re-ionization: net constant from the jump balance ----------
# The jumps are treated as instantaneous two-electron collisions. For Z = 1
# and bindings of 2 to 4 Te this gives much higher jump rates than the full
# three-body motion, so the net constants, and the ion losses and crossing
# temperatures found from them, are model values and not bounds.
def net_constant(cut, step, sink=12.0):
    bound = -(np.arange(round(16 / step)) + 0.5) * step
    free = (np.arange(round(8 / step)) + 0.5) * step
    every = np.concatenate([bound, free])
    up = np.maximum(bound[:, None], every[None, :])
    low = np.minimum(bound[:, None], every[None, :])
    gap = up - low
    share = np.where(gap > cut + step / 4, 1.0,
                     np.where(gap > cut - step / 4, 0.5, 0.0))
    s = jump_density(np.where(share > 0, up, low + 1), low) * share
    deep = bound < -sink
    live = ~deep
    nb = bound.size
    matrix = np.diag(s[live].sum(axis=1)) - s[:, :nb][np.ix_(live, live)]
    p = np.ones(nb)
    p[live] = np.linalg.solve(matrix, s[:, :nb][np.ix_(live, deep)].sum(1))
    gain = (s[:, nb:].sum(axis=1) * p).sum() * step**2
    to_deep = s[:, :nb][np.ix_(live, deep)].sum(axis=1)
    drain = (to_deep * (1 - p[live])).sum() + s[deep, nb:].sum()
    assert abs(drain * step**2 / gain - 1) < 1e-6
    return gain, -bound, p


c_net_half, binding, stay = net_constant(0.5, 0.05)
c_net_one, _, stay_one = net_constant(1.0, 0.05)
assert abs(net_constant(0.5, 0.1)[0] / c_net_half - 1) < 0.05
assert abs(net_constant(0.5, 0.1, 9.0)[0]
           / net_constant(0.5, 0.1)[0] - 1) < 0.03

# ---------- capture-sphere estimate ----------
c_sphere = (4 * pi / 3 / BIND**3) * (pi / BIND**2) * 4 / np.sqrt(pi)
rng = np.random.default_rng(5)
pair = rng.normal(size=(2, 400000, 3))
mean_rel = np.sqrt(((pair[0] - pair[1])**2).sum(axis=1)).mean()
assert abs(mean_rel / (4 / np.sqrt(pi)) - 1) < 0.005


def crowding(r):
    """Density of unbound electrons at r (units 1/Te) over n."""
    return quad(lambda e: 4 * pi * np.sqrt(2 * (e + 1 / r))
                * np.exp(-e) / (2 * pi)**1.5, 0, np.inf)[0]


crowd = quad(lambda r: 3 * r**2 * crowding(r) * BIND**3, 0, 1 / BIND)[0]

# ---------- worked example and neglected effects ----------
r_c = 1 / (BIND * te)
spacing = (3 / (4 * pi * n_au))**(1 / 3)
gamma = 1 / (spacing * te)
debye = np.sqrt(te / (4 * pi * n_au))
inside = 4 * pi / 3 * n_au * r_c**3
wave = 1 / np.sqrt(te)
level = np.sqrt(0.5 / (BIND * te))
level_gap = 0.5 / level**2 - 0.5 / (level + 1)**2
degeneracy = n_au * (2 * pi / te)**1.5


def loss_rate(t_ev, constant=c_sphere):
    return constant * (t_ev / HARTREE_EV)**-4.5 * K_UNIT * n_cm**2


rate = loss_rate(te_ev)
half_time = 1.5 / rate
decay = solve_ivp(lambda t, y: -rate * y**3, (0, half_time), [1.0],
                  rtol=1e-9, atol=1e-12)
assert abs(decay.y[0, -1] - 0.5) < 1e-6


def kramers(e, n):
    return (32 * pi / (3 * np.sqrt(3)) * sc.alpha**3 * 0.25
            / (n * e * (0.5 + n**2 * e)))


# exact hydrogen ground-state capture at threshold checks the estimate
e_small = 1e-6
photo = 512 * pi**2 / 3 * sc.alpha * np.exp(-4)
exact_capture = 2 * photo * (0.5 * sc.alpha)**2 / (2 * e_small)
gaunt = exact_capture / kramers(e_small, 1)
assert 0.7 < gaunt < 0.9
radiative = sum(quad(lambda y: 2 / np.sqrt(pi) * np.sqrt(y) * np.exp(-y)
                     * np.sqrt(2 * y * te) * kramers(y * te, n),
                     0, 40, limit=200)[0] for n in range(1, int(level) + 1))
radiative_rate = radiative * n_au / TIME_S

mass_cu, mass_ar = 63.546 * sc.atomic_mass, 39.95 * sc.atomic_mass
wall_m, field_t, gas_mtorr, gas_k = 0.10, 0.010, 5.0, 400.0


# Free ion flow to the wall. At this argon pressure ions collide within about
# 1 cm, so the real loss is by diffusion and this rate is only a rough scale.
def wall_rate(t_ev):
    return np.sqrt(t_ev * sc.e / mass_cu) / wall_m


cross_ev = [brentq(lambda t: np.log(loss_rate(t, c) / wall_rate(t)),
                   0.001, 2) for c in (c_sphere, c_net_half, c_net_one)]
gas_cm = gas_mtorr * 1e-3 * sc.torr / (sc.k * gas_k) * 1e-6
atom_cross_a2 = 1.0
atom_ratio = (gas_cm * atom_cross_a2 * 1e-16 * 2 * sc.m_e / mass_ar
              / (n_cm * pi * (r_c * BOHR_CM)**2))
gyro_a = np.sqrt(te_ev * sc.e * sc.m_e) / (sc.e * field_t) * 1e10

print(f"Te power from sampled collisions: {slope:.3f}")
print(f"Z power from sampled collisions: {z_power:.3f}")
print(f"C, capture-sphere estimate: {c_sphere:.2f} a.u.")
print(f"C, single jump below -1.5 Te, formula: {c_single:.4f} a.u.")
print(f"C, same, sampled: {c_sampled:.4f} +- {c_sampled_error:.4f} a.u.")
for b in (1.0, 3.0):
    print(f"C, single jump below -{b:.0f} Te: "
          f"{jump_constant(0.0, np.inf, b):.4f} a.u.")
print(f"C, net, jumps above 0.5 Te: {c_net_half:.2f} a.u.")
print(f"C, net, jumps above 1.0 Te: {c_net_one:.2f} a.u.")
for b in (1.0, 1.5, 3.0, 5.0):
    print(f"p at binding {b} Te (cut 0.5 Te, 1.0 Te): "
          f"{np.interp(b, binding, stay):.3f}, "
          f"{np.interp(b, binding, stay_one):.3f}")
print(f"trajectory mismatch, no screening: {miss_bare:.1e} (units 1/Te)")
print(f"trajectory mismatch, example density: {miss_weak:.1e} (1/Te)")
print(f"trajectory mismatch, Debye length 1/Te: {miss_strong:.2f} (1/Te)")
print(f"example density: {n_cm:.1e} cm^-3; Te: {te_ev} eV")
print(f"capture radius: {r_c * BOHR_A:.1f} angstrom")
print(f"ion-sphere radius a: {spacing * BOHR_A:.0f} angstrom")
print(f"Debye length: {debye * BOHR_A:.0f} angstrom")
print(f"coupling Gamma: {gamma:.4f}")
print(f"electrons in capture sphere, uniform density: {inside:.2e}")
print(f"crowding factor from ion attraction: {crowd:.2f}")
print(f"K at {te_ev} eV, sphere estimate: "
      f"{c_sphere * te**-4.5 * K_UNIT:.2e} cm^6/s")
for t in (0.05, 0.1, 0.2):
    print(f"Te {t} eV: ion loss {loss_rate(t):.3g} s^-1, "
          f"wall loss {wall_rate(t):.3g} s^-1, "
          f"Gamma {gamma * te_ev / t:.4f}")
print(f"ion loss at {te_ev} eV with net C (cut 0.5, 1.0 Te): "
      f"{loss_rate(te_ev, c_net_half):.3g}, "
      f"{loss_rate(te_ev, c_net_one):.3g} s^-1")
print(f"density-halving time at {te_ev} eV: {half_time * 1e3:.2f} ms")
print(f"Te where recombination equals wall loss: {cross_ev[0]:.4f} eV")
print(f"same with net C (cut 0.5, 1.0 Te): "
      f"{cross_ev[1]:.4f}, {cross_ev[2]:.4f} eV")
print(f"reduced thermal wavelength: {wave * BOHR_A:.2f} angstrom")
print(f"wavelength / capture radius: {wave / r_c:.3f}")
print(f"principal quantum number at binding 1.5 Te: {level:.1f}")
print(f"level spacing there / Te: {level_gap / te:.3f}")
print(f"degeneracy n lambda^3: {degeneracy:.1e}")
print(f"hydrogenic radiative capture: {radiative_rate:.2f} s^-1")
print(f"exact/estimated radiative capture at threshold: {gaunt:.3f}")
print(f"argon: {gas_mtorr} mTorr, {gas_k:.0f} K, {gas_cm:.2e} cm^-3")
print(f"argon-atom cross-section (rough): {atom_cross_a2} angstrom^2")
print(f"argon-atom / electron third-body rate: {atom_ratio:.1e}")
print(f"gyroradius at {field_t * 1e3:.0f} mT: {gyro_a:.2e} angstrom")
print(f"distance to wall: {wall_m * 100:.0f} cm")
print("every check passed")
```

It prints:

```
Te power from sampled collisions: -4.506
Z power from sampled collisions: 3.001
C, capture-sphere estimate: 3.91 a.u.
C, single jump below -1.5 Te, formula: 0.5099 a.u.
C, same, sampled: 0.5161 +- 0.0029 a.u.
C, single jump below -1 Te: 2.0151 a.u.
C, single jump below -3 Te: 0.0435 a.u.
C, net, jumps above 0.5 Te: 3.34 a.u.
C, net, jumps above 1.0 Te: 1.68 a.u.
p at binding 1.0 Te (cut 0.5 Te, 1.0 Te): 0.114, 0.163
p at binding 1.5 Te (cut 0.5 Te, 1.0 Te): 0.227, 0.284
p at binding 3.0 Te (cut 0.5 Te, 1.0 Te): 0.584, 0.638
p at binding 5.0 Te (cut 0.5 Te, 1.0 Te): 0.867, 0.890
trajectory mismatch, no screening: 9.3e-13 (units 1/Te)
trajectory mismatch, example density: 3.4e-05 (1/Te)
trajectory mismatch, Debye length 1/Te: 0.38 (1/Te)
example density: 1.0e+12 cm^-3; Te: 0.1 eV
capture radius: 96.0 angstrom
ion-sphere radius a: 6204 angstrom
Debye length: 23508 angstrom
coupling Gamma: 0.0232
electrons in capture sphere, uniform density: 3.71e-06
crowding factor from ion attraction: 1.99
K at 0.1 eV, sphere estimate: 3.21e-22 cm^6/s
Te 0.05 eV: ion loss 7.27e+03 s^-1, wall loss 2.76e+03 s^-1, Gamma 0.0464
Te 0.1 eV: ion loss 321 s^-1, wall loss 3.9e+03 s^-1, Gamma 0.0232
Te 0.2 eV: ion loss 14.2 s^-1, wall loss 5.51e+03 s^-1, Gamma 0.0116
ion loss at 0.1 eV with net C (cut 0.5, 1.0 Te): 274, 138 s^-1
density-halving time at 0.1 eV: 4.67 ms
Te where recombination equals wall loss: 0.0607 eV
same with net C (cut 0.5, 1.0 Te): 0.0588, 0.0512 eV
reduced thermal wavelength: 8.73 angstrom
wavelength / capture radius: 0.091
principal quantum number at binding 1.5 Te: 9.5
level spacing there / Te: 0.272
degeneracy n lambda^3: 1.0e-08
hydrogenic radiative capture: 1.58 s^-1
exact/estimated radiative capture at threshold: 0.797
argon: 5.0 mTorr, 400 K, 1.21e+14 cm^-3
argon-atom cross-section (rough): 1.0 angstrom^2
argon-atom / electron third-body rate: 1.1e-07
gyroradius at 10 mT: 7.54e+05 angstrom
distance to wall: 10 cm
every check passed
```
